# Why Hartree-Fock gives carbon monoxide the wrong dipole sign: verification in Python

```python
# Result under test: the Hartree-Fock (HF) dipole of CO has polarity C+O-;
# its first correction is of second order in V = H - F and reverses it.
# C is at z = 0, O at z = R; a positive dipole means C-O+.
# t: first-order doubles amplitudes; w: source of second-order singles;
# P: change of the density matrix by doubles; z: singles-type response.
# "pi" is pi symmetry; "other" is sigma (and delta) symmetry.
# The separate HF sigma and pi moments depend on how the nuclear charge is
# divided; here the pi group gets two units from each nucleus.
# The singles shifts are divided by the symmetry of the occupied orbital;
# with response, this division is a choice and only the total is unique.
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, cc, ao2mo, fci
from pyscf.fci import cistring

bohr = const.physical_constants["Bohr radius"][0]
debye = const.e * bohr / (1e-21 / const.c)    # one atomic unit in debye
R_angstrom = 1.13
R = R_angstrom * 1e-10 / bohr


def molecule(basis):
    return gto.M(atom=[["C", (0, 0, 0)], ["O", (0, 0, R)]],
                 unit="Bohr", basis=basis, verbose=0)


def run_hf(mol, field=0.0):
    mf = scf.RHF(mol)
    core = mf.get_hcore() + field * mol.intor("int1e_r")[2]
    mf.get_hcore = lambda *args: core
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-8
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


class SecondOrder:
    """Second-order density changes in the basis of HF orbitals."""

    def __init__(self, mf):
        C = mf.mo_coeff
        self.n = C.shape[1]
        self.nocc = mf.mol.nelectron // 2
        self.o, self.v = slice(0, self.nocc), slice(self.nocc, self.n)
        o, v = self.o, self.v
        self.e = mf.mo_energy
        self.h = C.T @ mf.get_hcore() @ C
        self.Z = C.T @ mf.mol.intor("int1e_r")[2] @ C
        self.eri = ao2mo.restore(1, ao2mo.kernel(mf.mol, C), self.n)
        self.gap = self.e[o][:, None] - self.e[v][None, :]
        ovov = self.eri[o, v, o, v]
        denom = self.gap[:, None, :, None] + self.gap[None, :, None, :]
        self.t = ovov.transpose(0, 2, 1, 3) / denom
        K = (4 * ovov - self.eri[o, o, v, v].transpose(0, 2, 1, 3)
             - ovov.transpose(0, 3, 2, 1))
        size = self.gap.size
        self.M = np.diag(self.gap.ravel()) - K.reshape(size, size)

    def densities(self, t):
        o, v, eri = self.o, self.v, self.eri
        tau = 2 * t - t.transpose(0, 1, 3, 2)
        P = np.zeros((self.n, self.n))
        P[o, o] = -2 * np.einsum("ikab,jkab->ij", t, tau, optimize=True)
        P[v, v] = 2 * np.einsum("ijac,ijbc->ab", t, tau, optimize=True)
        w = np.einsum("abjc,ijbc->ia", eri[v, v, o, v], tau, optimize=True)
        w -= np.einsum("ijkb,jkab->ia", eri[o, o, o, v], tau, optimize=True)
        source = 4 * w
        source += 4 * np.einsum("pq,pqjb->jb", P, eri[:, :, o, v],
                                optimize=True)
        source -= 2 * np.einsum("pq,pjqb->jb", P, eri[:, o, :, v],
                                optimize=True)
        z = np.linalg.solve(self.M, source.ravel()).reshape(w.shape)
        strict = 4 * w / self.gap
        return P, strict, z


# --- Full determinant space, STO-3G: perturbation theory by definition
small = SecondOrder(run_hf(molecule("sto-3g")))
norb, nocc = small.n, small.nocc
nelec = (nocc, nocc)
strings = [int(s) for s in cistring.make_strings(range(norb), nocc)]
occupied = np.array([[(s >> p) & 1 for p in range(norb)] for s in strings])
string_energy = occupied @ small.e
string_level = occupied[:, nocc:].sum(axis=1)
E_det = string_energy[:, None] + string_energy[None, :]
level = string_level[:, None] + string_level[None, :]
H_op = fci.direct_spin1.absorb_h1e(small.h, small.eri, norb, nelec, 0.5)


def apply_H(c):
    return fci.direct_spin1.contract_2e(H_op, c, norb, nelec)


def apply_dipole(c):
    return -fci.direct_spin1.contract_1e(small.Z, c, norb, nelec)


psi0 = np.zeros_like(E_det)
psi0[0, 0] = 1.0
H_psi0 = apply_H(psi0)
single_coupling = np.abs(H_psi0[level == 1]).max()
double_coupling = np.abs(H_psi0[level == 2]).max()
assert single_coupling < 1e-6 and double_coupling > 1e-2
V_psi0 = H_psi0 - E_det * psi0
E1 = V_psi0[0, 0]
excitation = E_det - E_det[0, 0]
excitation[0, 0] = 1.0
psi1 = -V_psi0 / excitation
psi1[0, 0] = 0.0
psi2 = -(apply_H(psi1) - E_det * psi1 - E1 * psi1) / excitation
psi2[0, 0] = 0.0
mu_psi0 = apply_dipole(psi0)
first_order = 2 * np.sum(mu_psi0 * psi1)
doubles_def = (np.sum(psi1 * apply_dipole(psi1))
               - np.sum(psi1**2) * mu_psi0[0, 0])
singles_def = 2 * np.sum(mu_psi0 * psi2)
P_s, strict_s, _ = small.densities(small.t)
doubles_formula = -np.sum(P_s * small.Z)
singles_formula = -np.sum(strict_s * small.Z[small.o, small.v])
assert abs(first_order) < 1e-6
assert abs(doubles_def - doubles_formula) < 1e-6
assert abs(singles_def - singles_formula) < 1e-6

# --- Two-site bond: energies -site and +site, hopping -1, repulsion U
site, U = 1.0, 2.0
p = 0.0
for _ in range(500):
    half = site - U * p / 2
    p = 0.5 * p + 0.5 * half / np.hypot(half, 1.0)
half = site - U * p / 2
gap2 = 2 * np.hypot(half, 1.0)
q = np.sqrt(1 - p**2)
model_doubles = -p * U**2 * q**4 / (4 * gap2**2)
model_singles = -p * U**2 * q**4 / gap2**2


def model_polarity(strength):
    fock = np.array([[-site + U * (1 + p) / 2, -1.0],
                     [-1.0, site + U * (1 - p) / 2]])
    bare = np.array([[-site, -1.0], [-1.0, site]])
    a = fock + strength * (bare - fock)
    r = np.sqrt(2) * a[0, 1]
    H = np.array([[2 * a[0, 0] + strength * U, 0, r],
                  [0, 2 * a[1, 1] + strength * U, r],
                  [r, r, a[0, 0] + a[1, 1]]])
    c = np.linalg.eigh(H)[1][:, 0]
    return 2 * (c[0]**2 - c[1]**2)


s = 0.02
f = {k: model_polarity(k * s) for k in (-2, -1, 0, 1, 2)}
model_second = (16 * (f[1] + f[-1]) - f[2] - f[-2] - 30 * f[0]) / (24 * s**2)
model_exact = model_polarity(1.0)
assert abs(f[0] - 2 * p) < 1e-10
assert abs(model_second - model_doubles - model_singles) < 1e-4
assert model_exact < 2 * p

# --- CO in aug-cc-pVDZ
mol = molecule("aug-cc-pvdz")
mf = run_hf(mol)
co = SecondOrder(mf)
o, v = co.o, co.v
pi_ao = np.array([lab[3] in ("x", "y", "xz", "yz")
                  for lab in mol.ao_labels(fmt=None)])
weight = (mf.mo_coeff[pi_ao]**2).sum(0) / (mf.mo_coeff**2).sum(0)
assert np.all(np.minimum(weight, 1 - weight) < 1e-6)
is_pi = weight > 0.5
pi_o, pi_v = is_pi[o], is_pi[v]
assert pi_o.sum() == 2
z_occ = np.diag(co.Z)[o]
mu_pi = 2 * R - 2 * z_occ[pi_o].sum()
mu_sigma = 6 * R - 2 * z_occ[~pi_o].sum()
mu_hf = mu_pi + mu_sigma
assert abs(mu_hf - mf.dip_moment(unit="AU", verbose=0)[2]) < 1e-6
assert mu_pi < 0 < mu_sigma and abs(mu_hf) < 0.2 * abs(mu_pi)


def shifts(t):
    P, strict, z = co.densities(t)
    d = -np.sum(P * co.Z, axis=1)
    s_rel = -np.sum(z * co.Z[o, v], axis=1)
    s_fix = -np.sum(strict * co.Z[o, v], axis=1)
    parts = np.array([d[is_pi].sum(), d[~is_pi].sum(),
                      s_rel[pi_o].sum(), s_rel[~pi_o].sum(),
                      s_fix[pi_o].sum(), s_fix[~pi_o].sum()])
    return parts, P


parts, P = shifts(co.t)
d_pi, d_other, s_pi, s_other, fix_pi, fix_other = parts
doubles, singles = d_pi + d_other, s_pi + s_other
mu_mp2 = mu_hf + doubles + singles
mu_strict = mu_hf + doubles + fix_pi + fix_other

# Shifts by type of double excitation: pi electrons removed, pi-star filled
from_pi = pi_o[:, None].astype(int) + pi_o[None, :]
to_pi = pi_v[:, None].astype(int) + pi_v[None, :]
types = {"pi pi -> pi* pi*": (2, 2), "pi other -> pi* other": (1, 1),
         "other other -> pi* pi*": (0, 2), "pi pi -> other other": (2, 0),
         "other other -> other other": (0, 0)}
type_shift = {}
for name, (a, b) in types.items():
    mask = (from_pi == a)[:, :, None, None] & (to_pi == b)[None, None]
    type_shift[name] = shifts(co.t * mask)[0][:4].sum()
assert abs(sum(type_shift.values()) - doubles - singles) < 1e-6
mu_without = mu_mp2 - (type_shift["pi pi -> pi* pi*"]
                       + type_shift["pi other -> pi* other"])

# Dipoles as field derivatives of total energies
field = 0.001
energies = []
for sign in (1, -1):
    m = run_hf(mol, sign * field)
    e_mp2 = mp.MP2(m).run().e_corr
    coupled = cc.CCSD(m)
    coupled.conv_tol, coupled.conv_tol_normt = 1e-9, 1e-6
    coupled.max_cycle = 100
    coupled.kernel()
    assert coupled.converged
    e_cc = m.e_tot + coupled.e_corr
    energies.append([m.e_tot, m.e_tot + e_mp2, e_cc,
                     e_cc + coupled.ccsd_t()])
slopes = (np.array(energies[0]) - np.array(energies[1])) / (2 * field)
ff_hf, ff_mp2, ff_ccsd, ff_ccsdt = 8 * R - slopes
assert abs(ff_hf - mu_hf) < 1e-4
assert abs(ff_mp2 - mu_mp2) < 1e-4
assert mu_hf < 0 < mu_mp2 and ff_ccsdt > 0
assert d_pi + s_pi > 0


def show(label, value, unit="D", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("STO-3G determinant test")
print(f"largest HF-single coupling: {single_coupling:.1e} hartree")
show("largest HF-double coupling", double_coupling, "hartree")
print(f"first-order dipole: {first_order * debye:.1e} D")
show("doubles part, determinants", doubles_def * debye)
show("doubles part, formula", doubles_formula * debye)
show("singles part, determinants", singles_def * debye)
show("singles part, formula", singles_formula * debye)
print("Two-site bond (energies in units of the hopping)")
show("site energies -/+", site, "", 1)
show("repulsion U", U, "", 1)
show("HF p", p, "")
show("orbital gap g", gap2, "")
show("HF polarity 2p", 2 * p, "electrons")
show("doubles change", model_doubles, "electrons")
show("singles change", model_singles, "electrons")
show("second-order change, diagonalization", model_second, "electrons")
show("exact polarity", model_exact, "electrons")
print("CO, aug-cc-pVDZ; positive dipole = C-O+")
show("bond length", R_angstrom, "angstrom", 2)
show("HF sigma moment", mu_sigma * debye)
show("HF pi moment", mu_pi * debye)
show("HF dipole", mu_hf * debye)
show("doubles shift, pi", d_pi * debye)
show("doubles shift, other", d_other * debye)
show("doubles shift, total", doubles * debye)
show("HF + doubles only", (mu_hf + doubles) * debye)
show("singles shift fixed orbitals, pi", fix_pi * debye)
show("singles shift fixed orbitals, other", fix_other * debye)
show("strict second-order dipole", mu_strict * debye)
show("singles shift with response, pi", s_pi * debye)
show("singles shift with response, other", s_other * debye)
show("singles shift with response, total", singles * debye)
show("MP2 dipole, formula", mu_mp2 * debye)
show("MP2 dipole, finite field", ff_mp2 * debye)
show("CCSD dipole", ff_ccsd * debye)
show("CCSD(T) dipole", ff_ccsdt * debye)
print("Electrons moved by doubles; centroid as z/R (C = 0, O = 1)")
PZ = np.sum(P * co.Z, axis=1)
virtual = np.arange(co.n) >= co.nocc
for name, chosen in (("occupied pi", ~virtual & is_pi),
                     ("occupied other", ~virtual & ~is_pi),
                     ("virtual pi", virtual & is_pi),
                     ("virtual other", virtual & ~is_pi)):
    moved = np.diag(P)[chosen].sum()
    centre = PZ[chosen].sum() / moved / R
    print(f"{name}: {moved:+.4f} electrons, centroid {centre:.3f}")
print("MP2 dipole shift by type of double excitation")
for name, value in type_shift.items():
    show(name, value * debye)
show("MP2 dipole without first two types", mu_without * debye)
print("checks complete")
```

Printed output:

```
STO-3G determinant test
largest HF-single coupling: 1.4e-11 hartree
largest HF-double coupling: 0.1152 hartree
first-order dipole: 4.7e-10 D
doubles part, determinants: 0.2270 D
doubles part, formula: 0.2270 D
singles part, determinants: 0.9118 D
singles part, formula: 0.9118 D
Two-site bond (energies in units of the hopping)
site energies -/+: 1.0
repulsion U: 2.0
HF p: 0.4690
orbital gap g: 2.2645
HF polarity 2p: 0.9380 electrons
doubles change: -0.0557 electrons
singles change: -0.2226 electrons
second-order change, diagonalization: -0.2783 electrons
exact polarity: 0.7754 electrons
CO, aug-cc-pVDZ; positive dipole = C-O+
bond length: 1.13 angstrom
HF sigma moment: 5.4030 D
HF pi moment: -5.6710 D
HF dipole: -0.2681 D
doubles shift, pi: 0.1759 D
doubles shift, other: -0.0379 D
doubles shift, total: 0.1380 D
HF + doubles only: -0.1301 D
singles shift fixed orbitals, pi: 0.6035 D
singles shift fixed orbitals, other: -0.0281 D
strict second-order dipole: 0.4454 D
singles shift with response, pi: 0.5799 D
singles shift with response, other: -0.1576 D
singles shift with response, total: 0.4223 D
MP2 dipole, formula: 0.2922 D
MP2 dipole, finite field: 0.2922 D
CCSD dipole: 0.0912 D
CCSD(T) dipole: 0.1362 D
Electrons moved by doubles; centroid as z/R (C = 0, O = 1)
occupied pi: -0.1153 electrons, centroid 0.761
occupied other: -0.0815 electrons, centroid 0.400
virtual pi: +0.1292 electrons, centroid 0.429
virtual other: +0.0676 electrons, centroid 0.586
MP2 dipole shift by type of double excitation
pi pi -> pi* pi*: 0.4407 D
pi other -> pi* other: 0.2211 D
other other -> pi* pi*: -0.0520 D
pi pi -> other other: -0.0457 D
other other -> other other: -0.0038 D
MP2 dipole without first two types: -0.3696 D
checks complete
```
